\section*{Isotropic Eliashberg Equations on the Imaginary Axis: Derivation and Numerical Checks, part 2}

We are deriving the Eliashberg equations for electrons in one band $\xi_k$, measured from the chemical potential, coupled to phonons and to a static screened Coulomb repulsion $V_{kk'}$. Units are $\hbar=k_B=1$, with $\omega_n=(2n+1)\pi T$ and $\nu_l=2\pi lT$. In Nambu space, with Pauli matrices $\tau_i$, the self-energy is $\Sigma=i\omega_n(1-Z)+\chi\tau_3+\phi\tau_1$. Let $\Theta=(\omega Z)^2+(\xi+\chi)^2+\phi^2$ and $a=\sqrt{(\omega Z)^2+\phi^2}$; a prime marks the argument $(k',m)$. Then
\begin{align}
\omega_n[Z(k,n)-1]&=T\sum_{k'm}K_{kk'}(n-m)\,\frac{\omega_mZ'}{\Theta'},\label{eq:Zk}\\
\chi(k,n)&=-T\sum_{k'm}K_{kk'}(n-m)\,\frac{\xi'+\chi'}{\Theta'},\label{eq:chik}\\
\phi(k,n)&=T\sum_{k'm}\left[K_{kk'}(n-m)-V_{kk'}\right]\frac{\phi'}{\Theta'} .\label{eq:phik}
\end{align}
Here $K_{kk'}(l)=\sum_j|g^j_{kk'}|^2\,2\Omega_{k-k',j}/(\Omega_{k-k',j}^2+\nu_l^2)$, with couplings $g^j_{kk'}$ and phonon frequencies $\Omega_{qj}$.

A state is labelled by $\xi$ and its position $\hat k$ on the surface of constant energy. $N(\xi)$ is the density of states per spin, $N_F=N(0)$, and $\langle\cdot\rangle_{\hat k'}$ averages over the Fermi surface. The kernel $\lambda(\hat k,\hat k';l)=N_FK_{kk'}(l)$ has double average $\lambda(l)$, with $\lambda=\lambda(0)$; $\alpha^2F(\Omega)$ is the double average of $N_F\sum_j|g^j_{kk'}|^2\delta(\Omega-\Omega_{k-k',j})$. For an Einstein mode of frequency $\Omega$,
\begin{equation}
\lambda(l)=\frac{\lambda\Omega^2}{\Omega^2+\nu_l^2},\qquad
T\sum_l\lambda(l)=\frac{\lambda\Omega}{2}\coth\frac{\Omega}{2T},
\label{eq:einstein}
\end{equation}

The approximations so far are: A1, no vertex corrections (estimated relative size $\lambda\Omega/E_F$, with $E_F$ the Fermi energy); A2, fixed harmonic phonons; A3, one-band singlet pairing, even in frequency; A4, only the static off-diagonal Coulomb term; A5, couplings and surface averages taken on the Fermi surface, so that $Z,\chi,\phi$ depend only on $\hat k$ and $n$. A5 relies on $g$, $\Omega_{k-k'}$ and $N$ varying on an electronic scale $W$ much larger than phonon energies.

\subsection{Approximation A6: the energy integral}

First let $N(\xi)=N_F$ on a band $-W_1<\xi<W_2$. At fixed $\hat k'$ and $m$, the quantities $a$ and $\chi$ are constants. With $\eta=\xi+\chi$,
\begin{align}
\int\frac{d\xi}{\Theta}&=\int_{-W_1+\chi}^{W_2+\chi}\frac{d\eta}{\eta^2+a^2}
=\frac1a\left[\arctan\frac{W_2+\chi}{a}+\arctan\frac{W_1-\chi}{a}\right],\label{eq:even}\\
\int d\xi\,\frac{\xi+\chi}{\Theta}&=\frac12\ln\frac{(W_2+\chi)^2+a^2}{(W_1-\chi)^2+a^2}.\label{eq:odd}
\end{align}

\emph{A6.} Send the edges to infinity. Then \eqref{eq:even} tends to $\pi/a$ whatever $\chi$ is, because a shift of the variable leaves an integral over the whole line unchanged. Equation \eqref{eq:odd} tends to $\ln(W_2/W_1)$, which depends on how the limit is taken and is zero only for a symmetric band. Both limits are tested by quadrature.

So $\chi$ need not vanish; it decouples. To find its value, let the density of states be $N_F\,n(\xi/W)$ and let the coupling carry a factor $f(\xi/W)f(\xi'/W)$, with $n(0)=f(0)=1$, and put $h=nf$, zero outside the band. For $a,|\chi|\ll W$ the odd integrand in \eqref{eq:chik} is $h/\xi'$ outside a window of width $a$ about the Fermi level, and inside it the two sides cancel. The integral tends to the principal value $I$, and for an isotropic Einstein kernel at $\xi=0$,
\begin{equation}
\chi_n\to-I\,T\sum_m\lambda(n-m)=-I\,\frac{\lambda\Omega}{2}\coth\frac{\Omega}{2T},\qquad I=P\!\int dx\,\frac{h(x)}{x}.
\label{eq:chilim}
\end{equation}
This is independent of $n$ for $|\omega_n|\ll W$. At energy $\xi$ the shift is $f(\xi/W)\chi_n$, so for $|\xi|\ll W$ it is a rigid shift of the states near the Fermi level, compensated by a shift of the chemical potential if the electron number is fixed. It reaches $Z$ and $\phi$ only at relative order $\chi/W$, through the slopes of $n$ and $f$.

The same notation gives the error of A5 and A6. Write $h(x)-1=h'(0)\,x\,\theta(x_0-|x|)+r(x)$ with $x_0$ inside the band. The remainder $r$ is of order $x^2$ at small $x$ and bounded. In $\int d\xi\,h/\Theta-\pi/a$, the linear term gives $h'(0)W^{-1}\int d\eta\,(\eta-\chi)/(\eta^2+a^2)\simeq-h'(0)(\chi/W)\,\pi/a$, the part odd in $\eta$ contributing only at order $1/W^2$. In the remainder the Lorentzian may be replaced by $1/\xi^2$, giving $W^{-1}\int dx\,r(x)/x^2$, which converges. To leading order,
\begin{equation}
\int d\xi\,\frac{h(\xi/W)}{\Theta}=\frac{\pi}{a}\left[1-h'(0)\frac{\chi}{W}\right]+\frac1W\int dx\,\frac{r(x)}{x^2}.
\label{eq:corr}
\end{equation}
The dependence of $Z$, $\chi$ and $\phi$ on $\xi$ through $f$ adds terms of the same order $1/W$; for example $\xi+f(\xi/W)\chi\simeq\xi[1+f'(0)\chi/W]+\chi$ multiplies $\pi/a$ by a further factor $1-f'(0)\chi/W$. For the flat band with edges $\pm W$, $r=-1$ for $|x|>1$ and the result is $\pi/a-2/W$, in agreement with $\arctan y\simeq\pi/2-1/y$ in \eqref{eq:even}. Inserted in \eqref{eq:Zk}, the correction is $-(2/W)\,T\sum_m\lambda(n-m)\,\omega_mZ_m$. For a constant $Z$ the sum is $\omega_nZ\,T\sum_l\lambda(l)$, because $\omega_m=\omega_n-\nu_l$ and the term odd in $l$ cancels. By \eqref{eq:einstein} the relative change of $Z$ is then $-\lambda\Omega/W$ at $T\ll\Omega$; since $Z_m$ in fact falls with frequency, this fixes the order and sign, with a coefficient of order one. This is the size estimated in A1 for the vertex corrections when $E_F\sim W$, so finite-band corrections kept without vertex corrections are not a controlled improvement in that parameter. A6 fails when $N(\xi)$ has structure on the scale $\Omega$, such as a van Hove peak or a band edge near the Fermi level, since then the relevant $W$ is of order $\Omega$.

The Coulomb term has no kernel to confine $\omega_m$, so frequencies up to $W$ contribute and \eqref{eq:even} must be kept in full there. With symmetric edges $\pm W$, $\chi$ dropped, and $\mu(\hat k,\hat k')=N_FV_{kk'}$,
\begin{align}
\omega_n[Z(\hat k,n)-1]&=\pi T\sum_m\Big\langle\lambda(\hat k,\hat k';n-m)\frac{\omega_mZ'}{a'}\Big\rangle_{\hat k'},\label{eq:Zan}\\
\phi(\hat k,n)&=\pi T\sum_m\Big\langle\Big[\lambda(\hat k,\hat k';n-m)-\mu(\hat k,\hat k')\,\frac2\pi\arctan\frac{W}{a'}\Big]\frac{\phi'}{a'}\Big\rangle_{\hat k'}.\label{eq:phian}
\end{align}

\section{The isotropic equations and their accuracy}

\subsection{What is taken over}

The self-energy is $\Sigma=i\omega_n(1-Z)+\chi\tau_3+\phi\tau_1$ with $\omega_n=(2n+1)\pi T$, and $a=[(\omega Z)^2+\phi^2]^{1/2}$. Under A1--A6 the shift $\chi$ decouples with the limit \eqref{eq:chilim}, and $Z(\hat k,n)$, $\phi(\hat k,n)$ are real, even in frequency and obey \eqref{eq:Zan} and \eqref{eq:phian}. The kernel $\lambda(\hat k,\hat k';l)$ has Fermi-surface average $\lambda(l)=\int d\Omega\,2\Omega\,\alpha^2F(\Omega)/(\Omega^2+\nu_l^2)$, $\nu_l=2\pi lT$, equal to $\lambda\Omega^2/(\Omega^2+\nu_l^2)$ for an Einstein mode. The band scale is $W$, the dimensionless Coulomb repulsion is $\mu=N_FV$, and in the phonon terms A5 and A6 have relative error of order $\lambda\Omega/W$. In the Coulomb term energies up to $W$ contribute, so a constant $V$ on a flat band is a model rather than a controlled approximation; the energy dependence of $N$ and $V$ changes the value of the pseudopotential $\mu^*$ obtained below.

\subsection{Approximation A7: isotropy}

\emph{A7.} Take $Z$ and $\phi$ independent of $\hat k$, and replace $\lambda(\hat k,\hat k';l)$ and $\mu(\hat k,\hat k')$ by their double averages.

To see when this is exact, insert $\hat k'$-independent $Z,\phi$ on the right of \eqref{eq:Zan} and \eqref{eq:phian}. The average then acts on the kernel alone and gives the row average $\langle\lambda(\hat k,\hat k';l)\rangle_{\hat k'}$. If the row averages of $\lambda$ and $\mu$ do not depend on $\hat k$, the isotropic functions solve the anisotropic equations exactly, however strongly the kernel depends on angle. A kernel depending only on the angle between $\hat k$ and $\hat k'$ on a sphere or circle is of this kind. The isotropic state is then a solution; it need not be the stable one if another angular channel is more attractive.

Otherwise, collect $\omega_nZ$ and $\phi$ into a vector $X$ and write the equations as $X(\hat k)=X_0+\langle\Lambda(\hat k,\hat k')F[X(\hat k')]\rangle_{\hat k'}$, where $X_0=(\omega_n,0)$, $\Lambda$ contains the kernels and the frequency sum, and $F$ contains $\omega Z/a$ and $\phi/a$. Let $\Lambda=\bar\Lambda+\epsilon\,\delta\Lambda$ with vanishing double average of $\delta\Lambda$, and $X=\bar X+\epsilon X_1+\dots$, with $\bar X$ the isotropic solution. At first order,
\begin{equation}
X_1(\hat k)=\langle\delta\Lambda(\hat k,\hat k')\rangle_{\hat k'}F[\bar X]+\bar\Lambda F'[\bar X]\,\langle X_1\rangle .
\end{equation}
Average over $\hat k$. The first term vanishes, leaving $(1-\bar\Lambda F')\langle X_1\rangle=0$. If $1-\bar\Lambda F'$ is invertible, then $\langle X_1\rangle=0$, so
\begin{equation}
X_1(\hat k)=\langle\delta\Lambda(\hat k,\hat k')\rangle_{\hat k'}F[\bar X].
\label{eq:X1}
\end{equation}
The variation over the Fermi surface is first order in $\epsilon$, and the change of the mean is second order. At $T_c$ the operator $1-\bar\Lambda F'$ is singular, since that is the condition defining $T_c$, and the expansion for the gap fails close to it. It also fails when the row average is far from uniform, as for two Fermi sheets with very different couplings.

\subsection{The gap function}

Define $\Delta_n=\phi_n/Z_n$ and $R_n=(\omega_n^2+\Delta_n^2)^{1/2}$. For $Z>0$, $a_m=Z_mR_m$, so
\begin{equation}
\frac{\omega_mZ_m}{a_m}=\frac{\omega_m}{R_m},\qquad\frac{\phi_m}{a_m}=\frac{\Delta_m}{R_m}.
\end{equation}
The factor $Z_m$ cancels under the sums. This is a consequence of the energy integral over a flat density of states: $Z$ changes the width and height of the Lorentzian in compensating ways. The equations become
\begin{align}
Z_n&=1+\frac{\pi T}{\omega_n}\sum_m\lambda(n-m)\frac{\omega_m}{R_m},\label{eq:Z}\\
Z_n\Delta_n&=\pi T\sum_m\lambda(n-m)\frac{\Delta_m}{R_m}+\phi_C,\label{eq:gapC}\\
\phi_C&=-\mu\,T\sum_m\frac{\Delta_m}{R_m}\,2\arctan\frac{W}{Z_mR_m}.\label{eq:phiC}
\end{align}
The Coulomb part $\phi_C$ is independent of $n$ because $V$ is static. Multiplying \eqref{eq:Z} by $\Delta_n$ and subtracting it from \eqref{eq:gapC} eliminates $Z$ everywhere except inside the arctangent of $\phi_C$:
\begin{equation}
\Delta_n=\phi_C+\pi T\sum_m\lambda(n-m)\,\frac{\Delta_m-(\omega_m/\omega_n)\Delta_n}{R_m}.
\label{eq:noZ}
\end{equation}
The term $m=n$ vanishes identically. A purely static, isotropic contribution to the kernel, one present only at $l=0$, of size $\lambda_0$, adds $\pi T\lambda_0$ to $Z_nR_n$ and reaches $\Delta_n$ and $T_c$ only through the arctangent in \eqref{eq:phiC}, which it changes by at most $\pi T\lambda_0/W$. In the final equations with $\mu^*$ derived below, it leaves $\Delta_n$ and $T_c$ unchanged.

\subsection{The gap at high frequency}

Equation \eqref{eq:phiC} needs $\Delta_m$ up to $\omega_m\sim W$. Take an Einstein mode, $T\ll\Omega\ll\omega_n$, and $R_m\simeq|\omega_m|$ at high frequency. In \eqref{eq:Z} and \eqref{eq:gapC} separately, the peak of $\lambda(n-m)$ at $m=n$ has weight $\pi T\sum_l\lambda(l)=\pi\lambda\Omega/2$. It gives $Z_n-1\simeq\pi\lambda\Omega/2\omega_n$ and $\phi_n-\phi_C\simeq(\pi\lambda\Omega/2\omega_n)\Delta_n$. Both are first order in $\Omega/\omega_n$, and they cancel in $\Delta_n=\phi_n/Z_n$. Equation \eqref{eq:noZ} shows what remains. Set $\nu=\omega_n-\omega_m$ and split the sum at $|\nu|=\omega_n/2$.

For $|\nu|<\omega_n/2$ put $\Delta_m\simeq\Delta_n\simeq\phi_C$. The fraction is $\phi_C(1/\omega_m-1/\omega_n)=\phi_C[\nu/\omega_n^2+\nu^2/(\omega_n^2\omega_m)]$. The first term is odd in $\nu$ and cancels against the even kernel. In the second, $\nu^2\lambda(l)\le\lambda\Omega^2$, and $\pi T\sum1/\omega_m$ over this range is of order one, so the contribution is of order $\phi_C\lambda\Omega^2/\omega_n^2$.

For $|\nu|>\omega_n/2$ the kernel is itself of order $\lambda\Omega^2/\omega_n^2$. The largest piece comes from $|\omega_m|\ll\omega_n$, where $\lambda(n-m)\simeq\lambda\Omega^2/\omega_n^2$ and $\Delta_m$ is large. There the term proportional to $\omega_m$ is odd and cancels at this order. Define, for a cutoff $\omega_c$,
\begin{equation}
S=\pi T\sum_{|\omega_m|<\omega_c}\frac{\Delta_m}{R_m}.
\end{equation}
For $\omega_n$ of order $\omega_c$,
\begin{equation}
\Delta_n\simeq\phi_C+\frac{\lambda\Omega^2}{\omega_n^2}\,S ,
\label{eq:high}
\end{equation}
up to terms of order $\phi_C\lambda\Omega^2/\omega_n^2$, which are smaller when $|\phi_C|\ll S$. It is $\Delta_n$ that approaches $\phi_C$ as $1/\omega_n^2$, up to a logarithm (for $\omega_n\gg\omega_c$ the frequencies between $\omega_c$ and $\omega_n$ add about $\phi_C\ln(\omega_n/\omega_c)$ to $S$); $\phi_n$ approaches it only as $1/\omega_n$. In the finite-band equations both phonon sums carry the same arctangent weight, so the cancellation persists for $\omega_n\sim W$. Since $\phi_C$ is negative when $\Delta_0>0$ and $S>0$, the gap changes sign with increasing frequency.

\subsection{Approximation A8: the Coulomb pseudopotential}

\emph{A8.} Choose $\omega_c$ with $\Omega\ll\omega_c\ll W$, and above it set $\Delta_m=\phi_C$, $R_m=|\omega_m|$, and $Z_m=1$ inside the arctangent. The last replacement changes the arctangent by order $(Z_m-1)\omega_m/W\sim\lambda\Omega/W$.

Above $\omega_c$, \eqref{eq:phiC} contributes $-\mu\phi_CL$. Place $\omega_c=2\pi TN_c$, midway between two frequencies, with $N_c$ positive frequencies below it, so that $2\pi T\sum\to\int d\omega$ is the midpoint rule. Counting both signs of frequency and substituting $y=W/\omega$,
\begin{equation}
L=2T\sum_{\omega_m>\omega_c}\frac{2}{\omega_m}\arctan\frac{W}{\omega_m}\simeq\frac2\pi\,\mathcal F\!\left(\frac{W}{\omega_c}\right),\qquad
\mathcal F(x)=\int_0^x\frac{\arctan y}{y}\,dy .
\end{equation}
Differentiate the combination $\mathcal F(x)-\mathcal F(1/x)$:
\begin{equation}
\frac{d}{dx}\left[\mathcal F(x)-\mathcal F(1/x)\right]=\frac{\arctan x+\arctan(1/x)}{x}=\frac{\pi}{2x}.
\end{equation}
The combination vanishes at $x=1$, so it equals $(\pi/2)\ln x$. With $\mathcal F(y)=y-y^3/9+\dots$ at small $y$,
\begin{equation}
L=\ln\frac{W}{\omega_c}+\frac2\pi\frac{\omega_c}{W}+\dots
\label{eq:L}
\end{equation}
Below $\omega_c$ use $2\arctan(W/a)\simeq\pi-2a/W$ and $a_m\Delta_m/R_m=\phi_m$. The contribution inside the sum is $S-(2/W)\,T\sum_{|\omega_m|<\omega_c}\phi_m$. Write $\phi_m=\phi_C+(\phi_m-\phi_C)$. The constant gives $T\cdot2N_c\,\phi_C=\omega_c\phi_C/\pi$. The rest decays beyond $\Omega$ and is a correction of order $\Omega/W$, up to a logarithm, of the kind dropped in A6. Then
\begin{equation}
\phi_C=-\mu\left[S-\frac2\pi\frac{\omega_c}{W}\phi_C+\phi_C\ln\frac{W}{\omega_c}+\frac2\pi\frac{\omega_c}{W}\phi_C\right].
\end{equation}
The terms linear in $\omega_c/W$ cancel. Moving the logarithmic term to the left and dividing,
\begin{equation}
\phi_C=-\mu^*S,\qquad\mu^*(\omega_c)=\frac{\mu}{1+\mu\ln(W/\omega_c)},\qquad\frac1{\mu^*}=\frac1\mu+\ln\frac{W}{\omega_c}.
\label{eq:mustar}
\end{equation}
For unequal edges each arctangent in \eqref{eq:even} supplies half a logarithm, so $W\to\sqrt{W_1W_2}$. The repulsion is reduced because the negative gap at high frequency contributes to \eqref{eq:phiC} with the opposite sign. A value of $\mu^*$ has meaning only together with its $\omega_c$.

The error of A8 follows from \eqref{eq:high} with $S=-\phi_C/\mu^*$: above the cutoff $\Delta_m\simeq\phi_C[1-\lambda\Omega^2/(\mu^*\omega_m^2)]$. This lowers $L$ by
\begin{equation}
\delta L\simeq\int_{\omega_c}^\infty\frac{d\omega}{\omega}\,\frac{\lambda\Omega^2}{\mu^*\omega^2}=\frac{\lambda\Omega^2}{2\mu^*\omega_c^2},
\label{eq:dL}
\end{equation}
so \eqref{eq:mustar} underestimates the effective $\mu^*$ by about $\mu^{*2}\delta L$ and overestimates the gap. The error is second order in $\Omega/\omega_c$.

The energy integral and the isotropic approximation have given equations for $Z_n$ and the gap function $\Delta_n$, and the Coulomb repulsion has been reduced to a pseudopotential $\mu^*$ tied to its cutoff $\omega_c$. What remains is to assemble the final equations, solve an example, and measure the errors of A5 to A8.
